# The core polarization potential from second-order perturbation theory: test program

```python
"""Core polarization potential V = -alpha f^2/2 from 2nd-order theory, fast core.
Tests: (1) dipole truncation; (2) |grad f|^2 = 6/r^6; (3) alpha, beta of hydrogen,
sum over states vs Dalgarno-Lewis; (4) Hartree-Fock Sc3+ with clamped charges vs
-alpha f^2/2; (5) exact two-channel core+valence model: double commutator, bounds,
weak coupling limit, and the 1/Delta law of the error."""
import numpy as np, sympy as sp
import scipy.sparse as sps
from scipy.sparse.linalg import eigsh, spsolve
from scipy.linalg import eigh_tridiagonal
from scipy import constants as C
from pyscf import gto, scf

e, me, hbar, eps0 = C.e, C.m_e, C.hbar, C.epsilon_0
pc = C.physical_constants
a0, Eh = pc['Bohr radius'][0], pc['Hartree energy'][0]
au_pol = pc['atomic unit of electric polarizability'][0]
k4 = 4*np.pi*eps0; A = 1e-10; kin = hbar**2/(2*me)
print(f"4 pi eps0 = {k4:.6e} F/m; e/(4 pi eps0) = {e/k4:.6e} V m")
print(f"hbar^2/2m = {kin:.6e} J m^2; a0 = {a0:.6e} m; Eh = {Eh/e:.5f} eV")

# (1) remainder after the dipole term is O(s^2)
rv, sv = np.array([1.0, 2.0, 2.0]), np.array([0.3, -0.1, 0.5])
rem = lambda s: 1/np.linalg.norm(rv-s) - 1/3 - s@rv/27
ratio = rem(0.02*sv)/rem(0.01*sv)
assert abs(ratio-4) < 0.05
print(f"multipole remainder ratio on doubling s = {ratio:.4f}")

# (2) gradient of the bare field
X = sp.symbols('x y z', positive=True); R = sp.sqrt(sum(x**2 for x in X))
assert sp.simplify(sum(sp.diff(a/R**3, b)**2 for a in X for b in X) - 6/R**6) == 0

# (3) hydrogen as a core (lengths in a0, energies in Eh)
x = sp.symbols('x', positive=True)
u0 = 2*x*sp.exp(-x); src = x*u0/sp.sqrt(3); chi = (x+x**2/2)*u0/sp.sqrt(3)
assert sp.simplify(-sp.diff(chi, x, 2)/2 + (1/x**2-1/x+sp.Rational(1, 2))*chi - src) == 0
al_dl = 2*sp.integrate(sp.expand(src*chi), (x, 0, sp.oo))
be_dl = sp.integrate(sp.expand(chi**2), (x, 0, sp.oo))
hh = 0.02; xg = hh*np.arange(1, 2001); off = -0.5/hh**2*np.ones(1999)
es, vs = eigh_tridiagonal(1/hh**2-1/xg, off, select='i', select_range=(0, 0))
ep, vp = eigh_tridiagonal(1/hh**2-1/xg+1/xg**2, off)
dn = vp.T@(xg*vs[:, 0])/np.sqrt(3); gap = ep-es[0]
al_sos, be_sos = 2*np.sum(dn**2/gap), np.sum(dn**2/gap**2)
assert abs(al_sos/float(al_dl)-1) < 2e-3 and abs(be_sos/float(be_dl)-1) < 2e-3  # O(h^2) grid
print(f"H alpha/(4 pi eps0 a0^3): exact {al_dl}, sum over states {al_sos:.4f}")
print(f"H beta/(e^2 a0^2/Eh^2): exact {be_dl}, sum over states {be_sos:.4f}")
print(f"H alpha = {float(al_dl)*k4*a0**3:.4e} C^2 m^2/J")

# (4) Hartree-Fock Sc3+ in the field of clamped charges
scf.hf.MUTE_CHKFILE = True
mol = gto.M(atom='Sc 0 0 0', basis='def2-tzvp', charge=3, verbose=0)
eri = mol.intor('int2e', aosym='s8'); h0 = scf.hf.get_hcore(mol)
def run(V, dm0=None):
    mf = scf.RHF(mol); mf.chkfile = None; mf._eri = eri
    mf.conv_tol, mf.conv_tol_grad = 1e-10, 1e-6
    mf.get_hcore = lambda *a: h0+V
    mf.kernel(dm0); assert mf.converged
    return mf.e_tot, mf.make_rdm1()
E0, D0 = run(0*h0)
rint = mol.intor('int1e_r'); F = 0.004
Ez, Dz = run(F*rint[2], D0); Ex, _ = run(F*rint[0], D0)
a_en, a_mu, a_x = -2*(Ez-E0)/F**2, -np.sum(Dz*rint[2])/F, -2*(Ex-E0)/F**2
assert abs(a_en/a_mu-1) < 2e-3 and abs(a_x/a_en-1) < 1e-3
aHF = a_en*au_pol
print(f"HF/def2-TZVP Sc3+ alpha = {aHF:.4e} C^2 m^2/J, volume {aHF/k4/A**3:.4f} A^3")
print(f"  from induced dipole: volume {a_mu*au_pol/k4/A**3:.4f} A^3")
def relax(charges):   # relaxation energy (J): total shift minus frozen-core shift
    V = 0*h0
    for q, pos in charges:
        with mol.with_rinv_origin(pos/a0):
            V = V - q*mol.intor('int1e_rinv')
    return (run(V, D0)[0]-E0-np.sum(D0*V))*Eh
fld = lambda q, pos: -q*e/k4*pos/np.linalg.norm(pos)**3
unit = [(-1, np.array([0, 0, 1.0])), (-1, 1.2*np.array([np.sqrt(3)/2, 0, 0.5])),
        (3, 1.5*np.array([0, 0.6, -0.8]))]
print("charges: -e at R(0,0,1); -e at 1.2R(sin60,0,cos60); +3e at 1.5R(0,.6,-.8)")
rat = {}
for Rr in (8.0, 12.0):
    ch = [(q, p*Rr*A) for q, p in unit]; f = [fld(*c) for c in ch]; ft = sum(f)
    cpp, hf = -0.5*aHF*ft@ft, relax(ch); rat[Rr] = hf/cpp
    print(f"R = {Rr} A: |f| = {np.linalg.norm(ft):.4e} V/m, CPP {cpp/e*1e3:.4f} meV, "
          f"HF {hf/e*1e3:.4f} meV, ratio {hf/cpp:.4f}")
    if Rr == 8.0:
        parts = [-0.5*aHF*(f[0]@f[0]+f[1]@f[1]), -aHF*f[0]@f[1],
                 -aHF*(f[0]+f[1])@f[2], -0.5*aHF*f[2]@f[2]]
        print("  1e, 2e, e-core, core-core = " + ", ".join(f"{p/e*1e3:.4f}" for p in parts) + " meV")
extr = (144*rat[12.0]-64*rat[8.0])/80     # removes the quadrupole R^-6 term
assert abs(rat[12.0]-1) < 0.03 and abs(extr-1) < 0.01
print(f"ratio extrapolated in 1/R^2 = {extr:.4f}")
pz = np.array([0, 0, 12*A]); opp = relax([(-1, pz), (-1, -pz)])
one = -0.5*aHF*np.sum(fld(-1, pz)**2)
assert abs(opp/one) < 0.05
print(f"opposite pair at 12 A: HF {opp/e*1e3:.5f} meV; one-electron CPP {one/e*1e3:.5f} meV")

# (5) worked example: s electron outside a Sc3+-like core
Q, vol, Del, rho, ls = 3, 0.30*A**3, 45*e, 0.60*A, 1.4
B = ls*(ls+1); alpha = k4*vol; beta = alpha/(2*Del)
print(f"inputs: Q = {Q}, volume = 0.30 A^3, Delta = 45 eV, rho = 0.60 A, B = {B:.2f}, l* = {ls}")
print(f"alpha = {alpha:.4e} C^2 m^2/J; Delta = {Del:.4e} J")
print(f"d = {np.sqrt(alpha*Del/2):.4e} C m; beta = {beta:.4e} C^2 m^2/J^2")
N, h = 6000, 0.0025*A; r = h*np.arange(1, N+1); t = kin/h**2
def Hval(l):          # radial valence Hamiltonian in eV
    dg = 2*t - Q*e**2/(k4*r) + kin*(B+l*(l+1))/r**2
    return sps.diags([dg/e, -t/e*np.ones(N-1), -t/e*np.ones(N-1)], [0, 1, -1], format='csc')
def lowest(H):
    w, v = eigsh(H.tocsc(), k=1, sigma=-40.0, v0=np.ones(H.shape[0]))
    return w[0], v[:, 0]
Hs, Hp, I = Hval(0), Hval(1), sps.identity(N, format='csc')
ex = np.exp(-(r/rho)**2); cut = (1-ex)**2; dcut = 4*(1-ex)*ex*r/rho**2
g = e/k4*cut/r**2; dg_ = e/k4*(dcut/r**2-2*cut/r**3); grad2 = dg_**2+2*g**2/r**2
Ev, u = lowest(Hs); Ep, _ = lowest(Hp)
Ean = -Q**2*Eh/e/(2*(ls+1)**2)
assert abs(Ev/Ean-1) < 1e-4
rm = np.sum(u*u*r); f2 = np.sum(u*u*g*g)
print(f"E_v grid = {Ev:.4f} eV, analytic = {Ean:.4f} eV; E_p - E_v = {Ep-Ev:.4f} eV")
print(f"<r> = {rm/A:.4f} A; C(<r>) = {(1-np.exp(-(rm/rho)**2))**2:.4f}")
print(f"(E_p-E_v)/Delta = {(Ep-Ev)*e/Del:.4f}; 3 hbar^2/(m Delta <r>^2) = {6*kin/(Del*rm**2):.4f}")
sh1 = -0.5*alpha*f2/e
S_def, S_for = (g*u)@((Hp-Ev*I)@(g*u))*e, kin*np.sum(u*u*grad2)
assert abs(S_def/S_for-1) < 1e-3
E2 = -0.5*alpha*Del/e**2*(g*u)@spsolve(Hp+(Del/e-Ev)*I, g*u)
assert sh1 < E2 < sh1+beta*S_for/e
print(f"<f^2> = {f2:.4e} V^2/m^2; -alpha<f^2>/2 = {sh1*e:.4e} J = {sh1:.4f} eV")
print(f"S matrix = {S_def:.5e}, S gradient formula = {S_for:.5e} J V^2/m^2")
print(f"beta S = {beta*S_for/e:.4f} eV; upper bound = {sh1+beta*S_for/e:.4f} eV")
print(f"full second order E2 = {E2:.4f} eV; E2/CPP = {E2/sh1:.4f}")
def exact(al, D):     # two-channel diagonalization, eV
    W = sps.diags(-np.sqrt(al*D/2)*g/e)
    return lowest(sps.bmat([[Hs, W], [W, Hp+D/e*I]]))[0]
weak = (exact(1e-3*alpha, Del)-Ev)/1e-3
assert abs(weak/E2-1) < 1e-3
print(f"exact shift at alpha/1000, times 1000 = {weak:.4f} eV")
Ec, uc = lowest(Hs-sps.diags(0.5*alpha*g*g/e))
Sc_, f4 = kin*np.sum(uc*uc*grad2), np.sum(uc*uc*g**4)
coef = 0.5*alpha*(Sc_+0.5*alpha*f4)/e**2
print(f"E_CPP (diagonalized) = {Ec:.4f} eV; shift = {Ec-Ev:.4f} eV")
print(f"CPP state: S = {Sc_:.4e}, alpha<f^4>/2 = {0.5*alpha*f4:.4e} J V^2/m^2")
print(f"predicted limit of error*Delta = {coef:.4f} eV^2")
xs, last = {}, np.inf
for m in (1, 4, 16, 64, 256, 1024):
    Ee = exact(alpha, m*Del); err = Ee-Ec; xs[m] = err*m*Del/e
    assert 0 < err < last; last = err
    print(f"Delta = {45*m} eV: E_exact = {Ee:.5f} eV, error = {err:.4e} eV, error*Delta = {xs[m]:.4f} eV^2")
    if m == 1:
        print(f"  exact shift = {Ee-Ev:.4f} eV; exact/CPP shift = {(Ee-Ev)/(Ec-Ev):.4f}")
rich = (4*xs[1024]-xs[256])/3
assert abs(rich/coef-1) < 5e-3 and abs(xs[1024]/coef-1) < 0.03
print(f"extrapolated error*Delta = {rich:.4f} eV^2")
print("ALL CHECKS PASSED")
```

Output:

```
4 pi eps0 = 1.112650e-10 F/m; e/(4 pi eps0) = 1.439965e-09 V m
hbar^2/2m = 6.104264e-39 J m^2; a0 = 5.291772e-11 m; Eh = 27.21139 eV
multipole remainder ratio on doubling s = 3.9648
H alpha/(4 pi eps0 a0^3): exact 9/2, sum over states 4.5014
H beta/(e^2 a0^2/Eh^2): exact 43/8, sum over states 5.3775
H alpha = 7.4195e-41 C^2 m^2/J
HF/def2-TZVP Sc3+ alpha = 3.5002e-41 C^2 m^2/J, volume 0.3146 A^3
  from induced dipole: volume 0.3146 A^3
charges: -e at R(0,0,1); -e at 1.2R(sin60,0,cos60); +3e at 1.5R(0,.6,-.8)
R = 8.0 A: |f| = 5.8794e+09 V/m, CPP -3.7760 meV, HF -3.7812 meV, ratio 1.0014
  1e, 2e, e-core, core-core = -0.8196, -0.3840, -1.5893, -0.9831 meV
R = 12.0 A: |f| = 2.6131e+09 V/m, CPP -0.7459 meV, HF -0.7463 meV, ratio 1.0006
ratio extrapolated in 1/R^2 = 1.0000
opposite pair at 12 A: HF -0.00130 meV; one-electron CPP -0.10923 meV
inputs: Q = 3, volume = 0.30 A^3, Delta = 45 eV, rho = 0.60 A, B = 3.36, l* = 1.4
alpha = 3.3380e-41 C^2 m^2/J; Delta = 7.2098e-18 J
d = 1.0969e-29 C m; beta = 2.3149e-24 C^2 m^2/J^2
E_v grid = -21.2589 eV, analytic = -21.2589 eV; E_p - E_v = 6.3776 eV
<r> = 1.2277 A; C(<r>) = 0.9698
(E_p-E_v)/Delta = 0.1417; 3 hbar^2/(m Delta <r>^2) = 0.3370
<f^2> = 1.1911e+22 V^2/m^2; -alpha<f^2>/2 = -1.9880e-19 J = -1.2408 eV
S matrix = 3.40716e+04, S gradient formula = 3.40718e+04 J V^2/m^2
beta S = 0.4923 eV; upper bound = -0.7485 eV
full second order E2 = -0.9413 eV; E2/CPP = 0.7586
exact shift at alpha/1000, times 1000 = -0.9413 eV
E_CPP (diagonalized) = -22.5436 eV; shift = -1.2847 eV
CPP state: S = 3.7123e+04, alpha<f^4>/2 = 3.9755e+03 J V^2/m^2
predicted limit of error*Delta = 26.7210 eV^2
Delta = 45 eV: E_exact = -22.20225 eV, error = 3.4138e-01 eV, error*Delta = 15.3620 eV^2
  exact shift = -0.9433 eV; exact/CPP shift = 0.7343
Delta = 180 eV: E_exact = -22.42253 eV, error = 1.2110e-01 eV, error*Delta = 21.7982 eV^2
Delta = 720 eV: E_exact = -22.50881 eV, error = 3.4824e-02 eV, error*Delta = 25.0731 eV^2
Delta = 2880 eV: E_exact = -22.53451 eV, error = 9.1163e-03 eV, error*Delta = 26.2549 eV^2
Delta = 11520 eV: E_exact = -22.54132 eV, error = 2.3090e-03 eV, error*Delta = 26.5997 eV^2
Delta = 46080 eV: E_exact = -22.54305 eV, error = 5.7922e-04 eV, error*Delta = 26.6902 eV^2
extrapolated error*Delta = 26.7204 eV^2
ALL CHECKS PASSED
```
